# Shared spacing variation, Weibull broadening and the failure of area scaling: a program that tests the result

```python
# Result under test: Weibull lifetimes whose scale varies from die to die have
#   Var(ln T) = Var(X) + pi^2/(6 beta^2),   local Weibull slope < beta,
#   percentile shift -ln(area)/beta,        S_area != S_1**area,
# where X = ln(tau(s)/tau(s0)) is the log-scale shift of a die with spacing s,
# tau(s) ~ exp(-gamma*U/s), U = voltage times electron charge (eV), and
# S_area(y) is the population survival at y = ln(t/tau(s0)).
# Spacing is normal, truncated at three parent standard deviations.
import numpy as np
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri

S0 = 300.0          # nominal spacing, angstrom
SD_PARENT = 12.0    # standard deviation before truncation, angstrom
GAMMA = 400.0       # field acceleration, angstrom/eV
BETA = 1.5          # intrinsic Weibull shape
U_STRESS, U_USE = 18.0, 3.0   # eV
CUT = 3.0           # truncation in parent standard deviations

nodes, gl_weights = np.polynomial.legendre.leggauss(200)
Z = CUT * nodes
WEIGHT = gl_weights * np.exp(-Z**2 / 2)
WEIGHT /= WEIGHT.sum()


def log_shift(spacing, energy):
    return GAMMA * energy * (1 / S0 - 1 / spacing)


def variance(values):
    mean = WEIGHT @ values
    return WEIGHT @ (values - mean)**2


X = log_shift(S0 + SD_PARENT * Z, U_STRESS)


def hazard(y, area):
    return area * np.exp(BETA * (np.atleast_1d(y)[:, None] - X))


def failed(y, area=1.0):
    return -np.expm1(-hazard(y, area)) @ WEIGHT


def survival(y, area=1.0):
    return np.exp(-hazard(y, area)) @ WEIGHT


def slope(y, area=1.0):
    h = hazard(y, area)
    s = np.exp(-h) @ WEIGHT
    return BETA * ((h * np.exp(-h)) @ WEIGHT) / (-s * np.log1p(-failed(y, area)))


def quantile(fraction, area=1.0):
    def gap(y):
        return np.log(failed(y, area)[0] / fraction)
    return brentq(gap, -40, 10, xtol=1e-12)


def log_moments(area):
    # mean and variance of ln T from integrals of the mixed distribution
    neg, pos = np.linspace(-40, 0, 8001), np.linspace(0, 12, 4001)
    f, s = failed(neg, area), survival(pos, area)
    mean = simpson(s, x=pos) - simpson(f, x=neg)
    second = 2 * simpson(pos * s, x=pos) - 2 * simpson(neg * f, x=neg)
    return mean, second - mean**2


def apparent_shape(var_x):
    return 1 / np.sqrt(1 / BETA**2 + 6 * var_x / np.pi**2)


# Small-variation formula for sd(X): relative error must fall as sd(s)^2
def linear_error(sd):
    exact = np.sqrt(variance(log_shift(S0 + sd * Z, U_STRESS)))
    linear = GAMMA * U_STRESS / S0 * np.sqrt(variance(sd * Z)) / S0
    return exact / linear - 1, linear


err_full, sd_linear = linear_error(SD_PARENT)
err_half, _ = linear_error(SD_PARENT / 2)
assert abs(err_full) < 0.02
assert 3.6 < err_full / err_half < 4.4

# Variance law, independent of area
var_x = variance(X)
var_intrinsic = np.pi**2 / (6 * BETA**2)
mean_1, var_1 = log_moments(1.0)
mean_100, var_100 = log_moments(100.0)
assert abs(var_1 - var_x - var_intrinsic) < 1e-6
assert abs(var_100 - var_x - var_intrinsic) < 1e-6
beta_app = apparent_shape(var_x)
assert abs(beta_app - np.pi / np.sqrt(6 * var_1)) < 1e-6

# Local slope against finite differences of the Weibull plot; bound by beta
grid = np.linspace(-6, 3, 181)
step = 1e-3


def weibit(y):
    return np.log(-np.log1p(-failed(y)))


slope_fd = (weibit(grid + step) - weibit(grid - step)) / (2 * step)
assert np.max(np.abs(slope_fd - slope(grid))) < 1e-5
assert np.max(slope_fd) < BETA
assert abs(slope(-15.0)[0] - BETA) < 1e-6

# Direction of the weakest-link error for larger and smaller structures
mid = np.linspace(-5, 1, 61)
assert np.all(survival(mid, 10.0) > survival(mid)**10)
assert np.all(survival(mid, 0.1) < survival(mid)**0.1)

# Early-failure expansion and second-order weakest-link error
M1, M2 = WEIGHT @ np.exp(-BETA * X), WEIGHT @ np.exp(-2 * BETA * X)
area_t = 100.0
x_small = 1e-5 / (area_t * M1)
y_small = np.log(x_small) / BETA
f_true = failed(y_small, area_t)[0]
f_link = -np.expm1(area_t * np.log1p(-failed(y_small)[0]))
second_true = f_true - area_t * M1 * x_small
assert abs(second_true / (-area_t**2 * M2 * x_small**2 / 2) - 1) < 0.02
excess = area_t * (1 - area_t) * (M1**2 - M2) * x_small**2 / 2
assert abs((f_link - f_true) / excess - 1) < 0.02

# Independent spacing in very fine cells: Weibull with intrinsic shape
cells_fine = 10**6
for y in (-2.0, -0.5, 0.5):
    cumulative = -cells_fine * np.log1p(-failed(y, 1 / cells_fine)[0])
    assert abs(cumulative / (M1 * np.exp(BETA * y)) - 1) < 1e-4

# Simulation of dies built from cells: shared or independent spacing
rng = np.random.default_rng(7)
DIES, CELLS = 200000, 16


def draw_shift(shape):
    u = rng.uniform(ndtr(-CUT), ndtr(CUT), shape)
    return log_shift(S0 + SD_PARENT * ndtri(u), U_STRESS)


noise = np.log(rng.exponential(size=(DIES, CELLS))) / BETA
shared = draw_shift((DIES, 1)) + noise
first_fail_shared = shared.min(axis=1)
first_fail_indep = (draw_shift((DIES, CELLS)) + noise).min(axis=1)
y_mid = quantile(0.5, CELLS)
link_16 = 1 - survival(y_mid)[0]**CELLS
sim_shared = np.mean(first_fail_shared < y_mid)
sim_indep = np.mean(first_fail_indep < y_mid)
# tolerances are about five standard errors of the simulation
assert abs(sim_shared - 0.5) < 0.006
assert abs(sim_indep - link_16) < 0.006
assert link_16 - sim_shared > 0.05
sim_shift = np.median(shared[:, 0]) - np.median(first_fail_shared)
assert abs(sim_shift - np.log(CELLS) / BETA) < 0.025
sim_cov = np.cov(shared[:, 0], shared[:, 1])[0, 1]
assert abs(sim_cov - var_x) < 0.025

# Use voltage: same spacings, smaller spread of log-scale
var_use = variance(log_shift(S0 + SD_PARENT * Z, U_USE))
assert abs(np.sqrt(var_x / var_use) - U_STRESS / U_USE) < 1e-9

print(f"nominal spacing: {S0:.0f} angstrom")
print(f"parent spacing deviation: {SD_PARENT:.0f} angstrom")
print(f"truncated spacing deviation: {np.sqrt(variance(SD_PARENT*Z)):.2f} angstrom")
print(f"smallest, largest spacing: {S0-CUT*SD_PARENT:.0f}, {S0+CUT*SD_PARENT:.0f} angstrom")
print(f"field acceleration gamma: {GAMMA:.0f} angstrom/eV")
print(f"intrinsic shape beta: {BETA:.2f} (no unit)")
print(f"stress and use energy U: {U_STRESS:.0f}, {U_USE:.0f} eV")
print(f"nominal stress, use field: {U_STRESS/S0:.3f}, {U_USE/S0:.3f} eV/angstrom")
print(f"gamma*U/s0 at stress, use: {GAMMA*U_STRESS/S0:.1f}, {GAMMA*U_USE/S0:.1f} (no unit)")
print(f"sd(X) at stress, small-variation formula: {sd_linear:.4f} (no unit)")
print(f"sd(X) at stress, full field law: {np.sqrt(var_x):.4f} (no unit)")
print(f"Var X at stress: {var_x:.4f} (no unit)")
print(f"intrinsic Var ln T: {var_intrinsic:.4f} (no unit)")
print(f"mixed Var ln T by integration, area 1: {var_1:.4f} (no unit)")
print(f"mixed Var ln T by integration, area 100: {var_100:.4f} (no unit)")
print(f"apparent shape at stress: {beta_app:.4f} (no unit)")
print(f"sd(X) at use: {np.sqrt(var_use):.4f} (no unit)")
print(f"apparent shape at use: {apparent_shape(var_use):.4f} (no unit)")
print(f"early-failure moments M1, M2: {M1:.3f}, {M2:.2f} (no unit)")
for fraction in (1e-6, 1e-4, 1e-2, 0.5, 0.9):
    b = slope(quantile(fraction))[0]
    print(f"local slope at failed fraction {fraction:g}: {b:.4f} (no unit)")
print(f"16 cells, failed at true median, shared spacing: {sim_shared:.4f} (simulated)")
print(f"16 cells, same time, independent spacing: {sim_indep:.4f} (simulated)")
print(f"16 cells, same time, weakest-link formula: {link_16:.4f} (no unit)")
print(f"log-median shift, 1 to 16 cells: {sim_shift:.3f} (simulated)")
print(f"ln(16)/beta: {np.log(CELLS)/BETA:.3f} (no unit)")
print(f"ln(16)/apparent shape: {np.log(CELLS)/beta_app:.3f} (no unit)")
print(f"same-die covariance of ln T: {sim_cov:.3f} (simulated)")

# Projection from area 1 to a large structure at stress voltage
AREA = 1000.0
log_scale_fit = mean_1 + np.euler_gamma / beta_app
print(f"fitted Weibull scale, area 1: {np.exp(log_scale_fit):.4f} nominal lifetimes")
print(f"projected relative area: {AREA:.0f} (no unit)")
for fraction in (0.5, 1e-4):
    y_true = quantile(fraction, AREA)
    y_link = quantile(-np.expm1(np.log1p(-fraction) / AREA))
    y_fit = log_scale_fit + (np.log(-np.log1p(-fraction)) - np.log(AREA)) / beta_app
    assert y_fit < y_link < y_true
    print(f"fraction {fraction:g}, true time: {np.exp(y_true):.4e} nominal lifetimes")
    print(f"fraction {fraction:g}, weakest-link time: {np.exp(y_link):.4e} nominal lifetimes")
    print(f"fraction {fraction:g}, fitted-line time: {np.exp(y_fit):.4e} nominal lifetimes")
    print(f"fraction {fraction:g}, true/weakest-link: {np.exp(y_true-y_link):.5f} (no unit)")
    print(f"fraction {fraction:g}, true/fitted-line: {np.exp(y_true-y_fit):.2f} (no unit)")
print("no test failed")
```

Printed output:

```
nominal spacing: 300 angstrom
parent spacing deviation: 12 angstrom
truncated spacing deviation: 11.84 angstrom
smallest, largest spacing: 264, 336 angstrom
field acceleration gamma: 400 angstrom/eV
intrinsic shape beta: 1.50 (no unit)
stress and use energy U: 18, 3 eV
nominal stress, use field: 0.060, 0.010 eV/angstrom
gamma*U/s0 at stress, use: 24.0, 4.0 (no unit)
sd(X) at stress, small-variation formula: 0.9471 (no unit)
sd(X) at stress, full field law: 0.9527 (no unit)
Var X at stress: 0.9076 (no unit)
intrinsic Var ln T: 0.7311 (no unit)
mixed Var ln T by integration, area 1: 1.6387 (no unit)
mixed Var ln T by integration, area 100: 1.6387 (no unit)
apparent shape at stress: 1.0019 (no unit)
sd(X) at use: 0.1588 (no unit)
apparent shape at use: 1.4748 (no unit)
early-failure moments M1, M2: 3.150, 69.43 (no unit)
local slope at failed fraction 1e-06: 1.5000 (no unit)
local slope at failed fraction 0.0001: 1.4996 (no unit)
local slope at failed fraction 0.01: 1.4575 (no unit)
local slope at failed fraction 0.5: 0.9210 (no unit)
local slope at failed fraction 0.9: 0.7077 (no unit)
16 cells, failed at true median, shared spacing: 0.5000 (simulated)
16 cells, same time, independent spacing: 0.7752 (simulated)
16 cells, same time, weakest-link formula: 0.7754 (no unit)
log-median shift, 1 to 16 cells: 1.845 (simulated)
ln(16)/beta: 1.848 (no unit)
ln(16)/apparent shape: 2.767 (no unit)
same-die covariance of ln T: 0.912 (simulated)
fitted Weibull scale, area 1: 1.1662 nominal lifetimes
projected relative area: 1000 (no unit)
fraction 0.5, true time: 7.1208e-03 nominal lifetimes
fraction 0.5, weakest-link time: 3.6496e-03 nominal lifetimes
fraction 0.5, fitted-line time: 8.1961e-04 nominal lifetimes
fraction 0.5, true/weakest-link: 1.95114 (no unit)
fraction 0.5, true/fitted-line: 8.69 (no unit)
fraction 0.0001, true time: 1.0028e-05 nominal lifetimes
fraction 0.0001, weakest-link time: 1.0026e-05 nominal lifetimes
fraction 0.0001, fitted-line time: 1.2025e-07 nominal lifetimes
fraction 0.0001, true/weakest-link: 1.00020 (no unit)
fraction 0.0001, true/fitted-line: 83.39 (no unit)
no test failed
```
